# Self-bias imbalance of a bipolar electrostatic chuck: limits and scaling

## Model and conventions

- Two electrodes of equal area lie under a dielectric of thickness $d$ and relative permittivity $\varepsilon_r$. A gap $g$ separates the dielectric from the wafer.
- Electrode potentials: $V_c+V/2$ and $V_c-V/2$, with $V>0$ the full difference and $V_c$ the centre tap. Subscripts $+$ and $-$ name the two halves.
- The wafer is an equipotential at $V_w$. All potentials refer to ground.
- Premises: planar fields, no conduction and no trapped charge in the dielectric, same $g$ and $d$ under both halves unless stated. $p$ is the electric pressure on the back face, positive towards the chuck.
- With the plasma on, $V_w$ is set equal to the dc self-bias.

**Setting.** Argon etcher, $V_w=$ −300 V, $V=$ 2000 V. The model chuck has assumed values $\varepsilon_r=$ 9, $d=$ 0.2 mm, $g=$ 0.003 mm and wafer radius $R=$ 150 mm.

## Pressure on each half

Let $U$ be the voltage between an electrode and the wafer. Gap and dielectric are in series, so the capacitance per area is

$$c=\frac{\varepsilon_0}{s},\qquad s=g+\frac{d}{\varepsilon_r}.$$

At fixed $U$ the pressure towards the electrode is

$$p=-\frac{U^2}{2}\frac{dc}{dg}=\frac{\varepsilon_0U^2}{2s^2}.$$

It is attractive for either sign of $U$. Define the offset $u=V_c-V_w$. Then $U_\pm=u\pm V/2$, and

$$\frac{U_+^2+U_-^2}{2}=\frac{V^2}{4}+u^2,\qquad U_+^2-U_-^2=2Vu.$$

The mean pressure is $\varepsilon_0/(2s^2)$ times the first expression; the difference $p_+-p_-$ is the same factor times the second. For $V\neq0$ the halves balance if and only if $u=0$:

$$\boxed{V_c=V_w}$$

## Dimensional analysis

The dimensional quantities are $p,\varepsilon_0,V,u,g,d$. Three of them, $\varepsilon_0,V,d$, have independent dimensions. This leaves three groups, $pd^2/(\varepsilon_0V^2)$, $u/V$ and $g/d$, besides the pure number $\varepsilon_r$. The series capacitance merges $g$, $d$ and $\varepsilon_r$ into $s$. With

$$x=\frac{2u}{V},\qquad p_0=\frac{\varepsilon_0V^2}{8s^2},$$

the two pressures become

$$p_\pm=p_0(1\pm x)^2,$$

and the relative imbalance is

$$\beta=\frac{p_+-p_-}{p_++p_-}=\frac{2x}{1+x^2}.$$

Consequences:

- $\beta$ does not depend on $s$: a common change of gap, thickness or permittivity rescales both halves alike.
- $\beta(-x)=-\beta(x)$: reversing the offset exchanges the halves.
- $\beta(1/x)=\beta(x)$: small and large offsets mirror each other about $x=1$.

## Offset $u$ at fixed $V$

Take $u>0$; the other sign follows by exchange.

**Small offset, $x\ll1$:**

$$\beta=2x-2x^3+\dots,\qquad \bar p=p_0(1+x^2).$$

The imbalance is first order in the offset, the change of mean pressure second order. A measurement of total force therefore has zero slope at balance, while the difference has slope $d\beta/du=4/V$ there.

**Large offset, $x\gg1$:**

$$\beta=\frac2x-\frac2{x^3}+\dots,\qquad \bar p=p_0x^2\left(1+\frac1{x^2}\right).$$

Both halves now see a voltage of the same sign, and the chuck acts as a monopolar one with voltage $u$.

**Crossover, $x=1$, or $u=V/2$.** The negative electrode is at wafer potential, $p_-=0$, $\beta=1$, and the mean is $2p_0$.

**Setting, tap grounded.** $V_c=0$ gives $u=$ 300 V and $x=$ 0.300. Then $\beta=$ 0.550, and $p_+/p_-=$ 3.45. The leading term alone gives $\beta=$ 0.600.

## Difference voltage $V$ at fixed $u$

Use $y=V/(2u)=1/x$ and the monopolar pressure $p_u=\varepsilon_0u^2/(2s^2)$:

$$p_\pm=p_u(1\pm y)^2,\qquad \bar p=p_u(1+y^2),\qquad p_+-p_-=4p_uy.$$

- $V\ll2u$: the mean is $p_u$ with relative correction $y^2$; the difference is linear in $V$.
- $V\gg2u$: the mean grows as $V^2$, the difference still as $V$, so $\beta\simeq4u/V$ with relative correction $-4u^2/V^2$.
- Crossover: $V=2u$, which is 600 V for the grounded tap.

Raising $V$ from below the crossover first unloads the weak half, then reloads it with the opposite sign of voltage.

**Tolerance.** Let $\beta_t$ be the largest accepted imbalance. The small root of $2x/(1+x^2)=\beta_t$ is

$$x_t=\frac{1-\sqrt{1-\beta_t^2}}{\beta_t}=\frac{\beta_t}{2}+\frac{\beta_t^3}{8}+\dots$$

For an assumed $\beta_t=$ 0.05, the tap must stay within $\pm Vx_t/2=\pm$ 25.0 V of the wafer. With the tap grounded, the same tolerance on the bipolar branch would instead demand $V\ge2u/x_t=$ 2.40 × 10⁴ V.

## Gap $g$

Write $\xi=\varepsilon_rg/d$. Then

$$p_0=\frac{\varepsilon_0\varepsilon_r^2V^2}{8d^2}\frac1{(1+\xi)^2}.$$

- $\xi\ll1$: $p_0$ is the contact value times $1-2\xi+\dots$; it scales as $(\varepsilon_r/d)^2$.
- $\xi\gg1$: $p_0=\dfrac{\varepsilon_0V^2}{8g^2}\left(1-\dfrac2\xi+\dots\right)$; the dielectric drops out at leading order.
- Crossover: $\xi=1$, or $g=d/\varepsilon_r$. The two leading laws meet there, and the pressure is one quarter of the contact value.

In the model $\xi=$ 0.135, $s=$ 0.0252 mm and $p_0=$ 6960 Pa.

## Unequal stacks

Let the halves have $s_\pm=s(1\pm\delta)$ with $|\delta|<1$. The pressures scale as $(1\pm x)^2/(1\pm\delta)^2$. Substitution gives the same imbalance law with a shifted argument:

$$\beta=\frac{2z}{1+z^2},\qquad z=\frac{x-\delta}{1-x\delta}.$$

For small $x$ and $\delta$, $\beta\simeq2(x-\delta)$. Offset dominates for $|x|\gg|\delta|$ and mismatch for $|x|\ll|\delta|$; they cancel at $x=\delta$. The balanced tap moves to

$$V_c=V_w+\frac{\delta V}{2}.$$

An assumed $\delta=$ 0.02 shifts it by 20 V, to −280 V. The rule $V_c=V_w$ is the case $\delta=0$.

## Tilting moment

Let the electrodes be half-discs that together cover the wafer. The first moment of a half-disc about its diameter is $2R^3/3$, so the moment about the dividing line is

$$M=\frac{2R^3}{3}(p_+-p_-)=\frac{8R^3}{3}p_0x.$$

Division by the total force $\pi R^2\bar p$ gives the displacement of the centre of pressure towards the $+$ half:

$$\ell=\frac{4R}{3\pi}\beta.$$

It is linear in $x$ for small offsets and reaches the half-disc centroid, $4R/(3\pi)$, at $x=1$. With the tap grounded, $M=$ 18.8 N m and $\ell=$ 35.0 mm.

## Backside gas

Let the gas in the gap exceed the front-face pressure by $p_b$, uniformly. Each half is held if its electric pressure exceeds $p_b$. For $u\ge0$ the weak half decides:

$$\left|\frac V2-u\right|>V_g,\qquad V_g=s\sqrt{\frac{2p_b}{\varepsilon_0}}.$$

The bipolar window is $V>V_b$ with

$$V_b=2V_g+2u.$$

- $u\ll V_g$: gas sets the threshold, with relative correction $u/V_g$.
- $u\gg V_g$: the offset sets it, with relative correction $V_g/u$.
- Crossover: $u=V_g$. Above it a monopolar window $V<2u-2V_g$ opens as well.

For an assumed $p_b=$ 10 torr, $V_g=$ 438 V. The grounded tap lies below this crossover and needs $V>$ 1480 V; the following tap needs $V>$ 875 V. The applied voltage meets both conditions.

## Radio-frequency ripple

Let both electrodes carry the same rf potential, and let the wafer differ from it so that $u(t)=u+a\cos\omega t$. Assume quasi-static fields, unchanged $\varepsilon_r$ and a wafer that responds to the period average. With $r=2a/V$,

$$\langle p_\pm\rangle=p_0\left[(1\pm x)^2+\frac{r^2}{2}\right],\qquad \beta=\frac{2x}{1+x^2+r^2/2}.$$

The ripple adds equally to both halves. It leaves the difference and the balance condition unchanged, with $V_w$ read as the dc potential.

- Small $r$: $\beta$ falls by the relative amount $r^2/[2(1+x^2)]$.
- Large $r$: $\beta=\dfrac{4x}{r^2}\left[1-\dfrac{2(1+x^2)}{r^2}+\dots\right]$.
- Crossover: $r^2=2(1+x^2)$, where $\beta$ is half its ripple-free value.

An assumed $a=$ 100 V changes $\beta$ from 0.5505 to 0.5479 for the grounded tap. All other sections use $a=0$.

## Plasma off: the wafer floats

Each half has capacitance $C$ to the wafer, and the wafer has stray capacitance $C_s$ to ground. For a neutral wafer

$$C(V_w-V_c-V/2)+C(V_w-V_c+V/2)+C_sV_w=0.$$

With $\kappa=C_s/(2C)$,

$$V_w=\frac{V_c}{1+\kappa},\qquad u=\frac{\kappa}{1+\kappa}V_c.$$

- $\kappa\ll1$: the wafer follows the tap, $u=\kappa V_c(1-\kappa+\dots)$.
- $\kappa\gg1$: the wafer stays near ground, $u=V_c(1-1/\kappa+\dots)$.
- Crossover: $\kappa=1$, or $C_s=2C$.

For an assumed $\kappa=$ 0.01, a tap preset to the expected self-bias gives a neutral wafer $u=$ −2.97 V before ignition.

**Switching order.** Start balanced with the plasma on. If the plasma goes out first, and wafer charge, $C$ and $C_s$ stay fixed, a tap step $\Delta V_c$ moves the wafer by $\Delta V_c/(1+\kappa)$. Returning the tap to ground then creates an offset of 2.97 V. If the tap returns while the plasma still holds $V_w$, the offset is 300 V.

## Numbers for the setting

Equal stacks, no ripple, plasma on; pressures are those of the model chuck.

| Quantity | Tap grounded | Tap follows wafer |
|---|---|---|
| $V_c$ / V | 0 | −300 |
| Electrode $+$ / V | 1000 | 700 |
| Electrode $-$ / V | −1000 | −1300 |
| $p_+$ / Pa | 1.18 × 10⁴ | 6960 |
| $p_-$ / Pa | 3410 | 6960 |
| Mean / Pa | 7590 | 6960 |
| $\beta$ | 0.550 | 0 |

Moving the tap lowers the mean pressure by 8.26 percent and multiplies the pressure on the weak half by 2.04.

| Parameter | Crossover | Crossover value | Grounded-tap value |
|---|---|---|---|
| Offset $u$ | $V/2$ | 1000 V | 300 V |
| Difference $V$ | $2u$ | 600 V | 2000 V |
| Gap $g$ | $d/\varepsilon_r$ | 0.0222 mm | 0.003 mm |
| Offset against gas | $V_g$ | 438 V | 300 V |
| Ripple $a$ | $V\sqrt{(1+x^2)/2}$ | 1480 V | 100 V |